# Closure of $\alpha_x$ from 1s and its negative-energy share

## Problem

An electron in the field of a point nucleus of charge $Z$ has the Hamiltonian

$$h=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V,\qquad V=-Z/r .$$

Atomic units are used in the algebra, and energies include the rest energy $c^2$. Let $a$ be the 1s state with $m=1/2$, and let $n$ run over all eigenstates of $h$, of positive and of negative energy. Define

$$S=\sum_n|\langle n|\alpha_x|a\rangle|^2=S_++S_-,$$

where $S_+$ collects the states with $E_n>0$ and $S_-$ the others.

(a) Show that $S=1$, and find when a radial B-spline basis reproduces this. Does the sum reveal spurious states?

(b) Show that $S_+$ is of order $\zeta^2$, where $\zeta=Z/c$ is $Z$ times the fine-structure constant. Find its leading coefficient and an upper bound.

(c) Evaluate both shares for the hydrogenlike ion Zr$^{39+}$, $Z=40$. Nuclear size, recoil and radiative corrections are left out.

## First estimate by scaling

The velocity operator is $i[h,x]=c\alpha_x$, so $\alpha_x$ is the velocity in units of $c$. An electron in 1s moves with a speed of order $Z$. If positive-energy states describe this ordinary motion, their share should be of order $(Z/c)^2=\zeta^2$.

The factor follows from the nonrelativistic form of the states. A slow positive-energy state has upper component $\varphi$ and lower component $\boldsymbol\sigma\cdot\mathbf p\,\varphi/2c$. Since $\alpha_x$ connects upper with lower components through $\sigma_x$,

$$\langle n|\alpha_x|a\rangle\approx\frac1{2c}\langle\varphi_n|\sigma_x\,\boldsymbol\sigma\cdot\mathbf p+\boldsymbol\sigma\cdot\mathbf p\,\sigma_x|\varphi\rangle=\frac1c\langle\varphi_n|p_x|\varphi\rangle ,$$

because $\sigma_x\sigma_i+\sigma_i\sigma_x=2\delta_{ix}$. The functions $\varphi_n$ are complete, and the nonrelativistic 1s state has kinetic energy $Z^2/2$, hence $\langle p^2\rangle=Z^2$. It is isotropic, so

$$S_+\approx\frac{\langle p_x^2\rangle}{c^2}=\frac{\zeta^2}{3}.$$

For $Z=40$, $\zeta^2=0.0852$ and the estimate is $S_+\approx0.0284$. If the total is 1, negative-energy states supply about 0.972.

## Exact solution

### The total and its two channels

The matrix $\alpha_x$ is Hermitian with $\alpha_x^2=1$. Completeness gives

$$S=\sum_n\langle a|\alpha_x|n\rangle\langle n|\alpha_x|a\rangle=\langle a|\alpha_x^2|a\rangle=1 .$$

In a finite basis the sum over $n$ becomes the projector $\Pi$ on the basis, and

$$S_\Pi=\|\Pi\,\alpha_xa\|^2=1-\|(1-\Pi)\,\alpha_xa\|^2 .$$

The question is therefore whether the basis contains the vector $\alpha_xa$. To see this vector, write each state as

$$\psi=\frac1r\begin{pmatrix}P\,\Omega_{\kappa m}\\ iQ\,\Omega_{-\kappa m}\end{pmatrix},\qquad \int_0^\infty(P^2+Q^2)\,dr=1,$$

with $\sigma_r\Omega_{\kappa m}=-\Omega_{-\kappa m}$, where $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$. From $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$ and $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(\kappa+1)\Omega_\kappa$ one finds

$$\boldsymbol\sigma\cdot\mathbf p\,\frac{P}{r}\Omega_\kappa=\frac ir\,(DP)\,\Omega_{-\kappa},\qquad D=\frac{d}{dr}+\frac{\kappa}{r}.$$

The same rule with $\kappa\to-\kappa$ acts on $Q$. The radial equations are

$$(V+c^2)P+c\Big(-Q'+\frac{\kappa}{r} Q\Big)=EP,\qquad c\,DP+(V-c^2)Q=EQ .$$

For 1s, $\kappa=-1$. Put $P_a\propto r^\gamma e^{-Zr}$ and $Q_a=-tP_a$. The second equation, divided by $P_a$, becomes

$$c\Big(\frac{\gamma-1}{r}-Z\Big)+t\Big(\frac Zr+c^2+E\Big)=0 .$$

Its $1/r$ part gives $t=(1-\gamma)/\zeta$. The first equation becomes

$$-\frac Zr+c^2-E+ct\Big(\frac{\gamma+1}{r}-Z\Big)=0 ,$$

whose $1/r$ part gives $t=\zeta/(1+\gamma)$. Equating the two values of $t$ yields $\gamma=\sqrt{1-\zeta^2}$, and both constant parts then give $E_a=\gamma c^2$. Since $t^2=(1-\gamma)/(1+\gamma)$, normalization leads to

$$\int P_a^2dr=\frac{1+\gamma}2,\qquad\int Q_a^2dr=\frac{1-\gamma}2 .$$

Now apply $\alpha_x$. The new lower component is $\sigma_x\Omega_{-1,1/2}P_a/r$. As $\Omega_{-1,1/2}$ is a constant times spin up, $\sigma_x$ turns it into $\Omega_{-1,-1/2}$. This is the lower angular function of a $\kappa=+1$ (p$_{1/2}$) state, with coefficient 1.

The new upper component is $i\sigma_x\Omega_{1,1/2}Q_a/r$. Its part along $\Omega_{1,-1/2}$ follows from $\Omega_1=-\sigma_r\Omega_{-1}$ and

$$\sigma_r\sigma_x\sigma_r=2\hat r_x\sigma_r-\sigma_x\ \longrightarrow\ \tfrac23\sigma_x-\sigma_x=-\tfrac13\sigma_x ,$$

where the arrow is the average over directions. The coefficient is $-1/3$. The operator $\sigma_x$ keeps $l=1$, changes $m$ by one unit and preserves the norm, so the remaining weight $1-1/9=8/9$ lies in $\kappa=-2$ (p$_{3/2}$). The lower component makes no contribution there, because it has $l=0$ and a p$_{3/2}$ state needs $l=2$ in its lower part.

The strengths, summed over $m$, are thus

$$\Big(\int\big(\tfrac13P_nQ_a+Q_nP_a\big)dr\Big)^2\quad(\kappa=+1),\qquad \frac89\Big(\int P_nQ_a\,dr\Big)^2\quad(\kappa=-2).$$

Radial completeness turns them into the channel totals

$$\int\Big(P_a^2+\frac{Q_a^2}9\Big)dr=\frac{1+\gamma}2+\frac{1-\gamma}{18},\qquad \frac89\int Q_a^2dr=\frac49(1-\gamma),$$

which add to 1.

### Closure in two spline bases

In the plain basis, the same B-splines $B_i$, zero at both ends of a box, are used for $P$ and for $Q$ in every channel. The 1s state of this basis has $P_a$ and $Q_a$ in the spline space. Multiplication by $\alpha_x$ exchanges them, up to constant factors, so $\alpha_xa$ lies in the basis. Closure is then an algebraic identity, however coarse the splines and whatever the quality of the spectrum.

This is why the sum cannot certify a spectrum. It depends on the space spanned and not on the energies found in it.

A basis with no level between $-c^2$ and a floor lying below the lowest physical level of the channel is obtained by atomic balance: $P$ is expanded in $B_i$, and $Q$ in $c\,DB_i/(2c^2-V)$. To prove the property, let $N_P$ and $N_Q$ be the numbers of upper and lower functions. For any $\phi$ in the upper space, the lower space contains

$$\chi=\frac{c\,D\phi}{2c^2-V}.$$

The energy functional of the pair $(\phi,\chi)$, minus $c^2$ times its norm, is

$$F=\int V\phi^2dr+2c\int\chi D\phi\,dr-\int(2c^2-V)\chi^2dr=\int V\phi^2dr+\int\frac{c^2(D\phi)^2}{2c^2-V}dr .$$

Let $\tilde\varepsilon<0$ be the minimum of $F/\int\phi^2dr$. Dividing by the larger norm $\int(\phi^2+\chi^2)dr$ brings a negative $F$ closer to zero, so the energy of each pair is at least $c^2+\tilde\varepsilon$. The pairs form a linear space of dimension $N_P$, hence at least $N_P$ eigenvalues lie at or above $c^2+\tilde\varepsilon$. On the $N_Q$-dimensional space with $P=0$ the energy is at most $-c^2$, because $V<0$, so at least $N_Q$ eigenvalues lie at or below $-c^2$. These two sets exhaust the basis, and nothing lies between them.

The value of $\tilde\varepsilon$ follows from a change of length scale. With $\varepsilon=E-c^2$, the second radial equation gives $Q=c\,DP/(2c^2+\varepsilon-V)$, and the first becomes

$$D^\dagger\frac{c^2}{2c^2+\varepsilon+Z/r}DP-\frac ZrP=\varepsilon P,\qquad D^\dagger=-\frac d{dr}+\frac\kappa r .$$

Set $r=\mu\rho$ and multiply by $\mu$. The fraction becomes $c^2/[\mu(2c^2+\varepsilon)+Z/\rho]$ and the eigenvalue $\mu\varepsilon$. The choice $\mu=2c^2/(2c^2+\varepsilon)$ yields the equation that minimizes $F/\int\phi^2dr$. Hence

$$\tilde\varepsilon=\frac{2c^2\varepsilon}{2c^2+\varepsilon},$$

where $\varepsilon$ belongs to the lowest level of the channel. For $\kappa=+1$ this is 2p$_{1/2}$.

One detail concerns the box edge $R$. If all $B_i$ vanish there, then for $\kappa=+1$ the function $(2c^2-V)r$ is orthogonal to every lower function, since $\int r\,(B_i'+B_i/r)\,dr=\int(rB_i)'dr=0$. One direction of $Q$ would be missing however fine the grid. For $\kappa>0$ the lower set therefore receives one more function, $c\,DB/(2c^2-V)$ built from the spline $B$ that is nonzero at $R$; for $\kappa=+1$ its overlap with $(2c^2-V)r$ is $c\int(rB)'dr=cR\,B(R)\neq0$. The proof above is unaffected, since it allows extra lower functions.

In the balanced basis $P$ and $Q$ come from different spaces, so $\alpha_xa$ is reached by convergence and not by an identity.

### The positive-energy share

The Dirac matrices obey $\alpha_i\alpha_x+\alpha_x\alpha_i=2\delta_{ix}$ and $\beta\alpha_x+\alpha_x\beta=0$. Therefore

$$h\alpha_x+\alpha_xh=2(cp_x+V\alpha_x).$$

Taken between $n$ and $a$, this reads

$$(E_n+E_a)\langle n|\alpha_x|a\rangle=2\langle n|w\rangle,\qquad w=(cp_x+V\alpha_x)a .$$

For positive-energy states the factor $E_n+E_a$ is close to $2c^2$ or larger, which makes the matrix element small. For negative-energy states near $-c^2$ it nearly vanishes, and the matrix element may be large.

The norm of $w$ can be found in closed form. Since $\alpha_x$ commutes with $p_x$ and $V$,

$$\|w\|^2=c^2\langle p_x^2\rangle+c\,\langle\alpha_x(p_xV+Vp_x)\rangle+\langle V^2\rangle .$$

The first two operators are $xx$ components of Cartesian tensors. Their rank-two parts have no expectation value in a state with $j=1/2$, so each may be replaced by one third of its trace:

$$\|w\|^2=\tfrac13\Big[c^2\langle p^2\rangle+\langle c\boldsymbol\alpha\cdot\mathbf p\,V+V\,c\boldsymbol\alpha\cdot\mathbf p\rangle\Big]+\langle V^2\rangle .$$

The Dirac equation gives $c\boldsymbol\alpha\cdot\mathbf p\,a=(E_a-V-\beta c^2)a$. The norm of this vector is

$$c^2\langle p^2\rangle=E_a^2+\langle V^2\rangle+c^4-2E_a\langle V\rangle-2E_ac^2\langle\beta\rangle+2c^2\langle\beta V\rangle ,$$

and the second term in the bracket is

$$2\langle V(E_a-V-\beta c^2)\rangle=2E_a\langle V\rangle-2\langle V^2\rangle-2c^2\langle\beta V\rangle .$$

In the sum the terms with $\langle V\rangle$ and $\langle\beta V\rangle$ cancel. Moreover $\langle\beta\rangle=\int(P_a^2-Q_a^2)dr=\gamma$, so $c^2\langle\beta\rangle=E_a$. The bracket equals $c^4-E_a^2-\langle V^2\rangle$, and

$$\|w\|^2=\tfrac13(c^4-E_a^2)+\tfrac23\langle V^2\rangle .$$

Here $c^4-E_a^2=c^4(1-\gamma^2)=c^2Z^2$. The 1s radial density is proportional to $r^{2\gamma}e^{-2Zr}$, so

$$\langle r^{-2}\rangle=(2Z)^2\frac{\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)}=\frac{2Z^2}{\gamma(2\gamma-1)},\qquad \|w\|^2=\frac{c^2Z^2}3+\frac{4Z^4}{3\gamma(2\gamma-1)} .$$

The lowest positive-energy state reached by $\alpha_x$ is 2p$_{1/2}$, with $E_{2p}=c^2\sqrt{(1+\gamma)/2}$ from the Sommerfeld formula. Replacing every $E_n$ in $S_+$ by this smallest value, and extending the sum of $|\langle n|w\rangle|^2$ to all states, can only increase the result:

$$S_+=\sum_{E_n>0}\frac{4|\langle n|w\rangle|^2}{(E_n+E_a)^2}\le\frac{4\|w\|^2}{(E_a+E_{2p})^2}.$$

For small $\zeta$, $E_a\approx c^2(1-\zeta^2/2)$ and $E_{2p}\approx c^2(1-\zeta^2/8)$. The right side becomes

$$\frac{\zeta^2}3\Big(1+4\zeta^2+\frac58\zeta^2+\dots\Big).$$

This proves $S_+=O(\zeta^2)$. The bound requires $\gamma>1/2$, or $\zeta<\sqrt3/2$, since otherwise $\langle r^{-2}\rangle$ diverges. Closure itself needs no such restriction within the range $\zeta<1$ where this 1s state exists.

It remains to see that the leading coefficient of $S_+$ is $1/3$ and not less. To lowest order $w$ has upper component $c\,p_x\varphi$ and lower component $\tfrac12p_x\boldsymbol\sigma\cdot\mathbf p\,\varphi+V\sigma_x\varphi$. A slow positive-energy vector with this upper component has $\boldsymbol\sigma\cdot\mathbf p/2c$ times it below, which is $\tfrac12\boldsymbol\sigma\cdot\mathbf p\,p_x\varphi$. The negative-energy remainder is $V\sigma_x\varphi$, with squared norm of order $Z^4$ against $c^2Z^2/3$ for the whole.

Fast components do not spoil this. At large momentum the 1s amplitude falls as $p^{-4}$, so the weight of $p_x\varphi$ beyond a momentum $q$ well above $Z$ is a fraction of order $\int_q^\infty Z^3p^{-4}dp\sim(Z/q)^3$. Choose $q=\sqrt{Zc}$, which lies between $Z$ and $c$. The fraction is then of order $\zeta^{3/2}$ and vanishes with $\zeta$. For the rest, the kinetic energy is at most of order $q^2/2=Zc/2$, small against $c^2$, so $E_n+E_a$ is $2c^2$ to leading order. Hence $S_+\to\zeta^2/3$.

## Comparison for Zr$^{39+}$

The numerical check uses splines of degree 7 on 60 intervals in a box of radius $40/Z$ bohr, which is 0.529 Å for $Z=40$. The rest energy is 510999 eV, $\zeta=0.291894$ and $\gamma=0.956451$. Level energies below are measured from $+c^2$. Their digits serve to compare the bases with the Sommerfeld formula within the point-nucleus model; they are finer than the accuracy of that model for the real ion. A uniformly charged nucleus of radius 5.51 fm, for example, raises the 1s level by about 0.5 eV and lowers $S_+$ by about $1.4\times10^{-6}$.

The channel totals are

$$\frac{1.956451}2+\frac{0.043549}{18}=0.98064,\qquad\frac49(0.043549)=0.01936 ,$$

and the spline sums agree with them. With the analytic 1s state, both bases give a total of 1 to ten decimals. With its own 1s state, the plain basis closes to about $10^{-15}$. In the balanced basis, with the analytic 1s state, the missing part of the sum is $1.1\times10^{-2}$ for 6 intervals, $3.9\times10^{-4}$ for 12 and $1.3\times10^{-7}$ for 24; at 60 it is at rounding level.

The $\kappa=+1$ spectra differ. The balanced basis has its lowest positive level at $-5594.039$ eV, which is the Sommerfeld energy of 2p$_{1/2}$. It lies above the floor

$$\tilde\varepsilon=\frac{-5594.039}{1-5594.039/(2\times510999)}\ \text{eV}=-5624.8\ \text{eV}.$$

The plain basis has one further level, at $-22253.676$ eV. This is the 1s energy to the printed digits, although no physical $\kappa=+1$ state exists there. Its weight in the closure sum is $7\times10^{-21}$ on this grid, negligible beside the total of 1. This smallness comes from the fine grid: on much coarser ones the weight is larger by many orders of magnitude. The sum is thus complete in the presence of a spurious state and does not reveal it. The size of this weight is not what makes the sum complete: the total is $\|\Pi\,\alpha_xa\|^2$, however it is shared among the eigenvectors.

For the bound, the two terms of $\|w\|^2/c^4$ are $0.02840$ and $0.01109$, together $0.03949$. The energies are $E_a=0.95645\,c^2$ and $E_{2p}=0.98905\,c^2$, so

$$S_+\le\frac{4\times0.03949}{(1.94550)^2}=0.0417 .$$

The computed shares are

$$S_+=0.02535,\qquad S_-=0.97465,$$

and the plain basis gives the same $S_+$ to the printed digits. The scaling estimate 0.0284 is 12% above the computed $S_+$. In the negative-energy share the same difference is only 0.3%.

The two 2p levels supply $0.00217+0.00439=0.00656$, about 26% of $S_+$. Higher bound states and the positive continuum supply the rest.

The two channels behave differently. The p$_{3/2}$ channel holds only 0.01936 in all, and 0.01822 of this, or 94%, has positive energy. The p$_{1/2}$ channel has a positive part of 0.00713, so nearly all the negative-energy strength lies there. The reason is visible in $\alpha_xa$: the large function $P_a$ is moved into the lower component, where slow negative-energy states have their main weight, and that component belongs to p$_{1/2}$.

The approach to the scaling law is seen by varying the charge of the point nucleus, with the grid and the box scaled as $1/Z$:

| $Z$ | $S_+$ | $S_+/(\zeta^2/3)$ | upper bound |
|---:|---:|---:|---:|
| 5 | 0.000442 | 0.9965 | 0.000447 |
| 10 | 0.001753 | 0.9877 | 0.001819 |
| 20 | 0.006821 | 0.9606 | 0.007830 |
| 40 | 0.025349 | 0.8925 | 0.041729 |

The ratio tends to 1 as $Z$ falls, which confirms the coefficient $1/3$. At these four charges the estimate is too high, by 0.35% of itself at $Z=5$ and by 11% at $Z=40$. The bound is close for light ions and loose for Zr$^{39+}$, where it exceeds the computed share by 65%. Even so, together with $S=1$ it guarantees that negative-energy states supply more than 95% of the closure sum in this ion.

## Numbers as computed

```
nuclear charge Z = 40, zeta = 0.291894, gamma = 0.956451
rest energy c^2 = 510999.0 eV
box radius = 0.52918 angstrom
spline degree = 7, intervals = 60
kappa=+1 states: balanced 131, plain 130
energies below are relative to +c^2
1s Sommerfeld = -22253.676 eV
1s plain basis = -22253.676 eV
2p1/2 Sommerfeld = -5594.039 eV, balanced = -5594.039 eV
2p3/2 Sommerfeld = -5471.571 eV, balanced = -5471.571 eV
min-max floor for kappa=+1, balanced = -5624.827 eV
angular factors: -0.333333, 1.000000, 0.888889
closure sum, balanced, analytic 1s = 1.0000000000
closure sum, plain, analytic 1s = 1.0000000000
plain, own 1s: |sum - 1| = 8.9e-16
balanced closure deficit, 6 intervals = 1.10e-02
balanced closure deficit, 12 intervals = 3.92e-04
balanced closure deficit, 24 intervals = 1.33e-07
balanced closure deficit, 60 intervals = 2.58e-14
p1/2 channel: sum = 0.9806447, formula = 0.9806447
p3/2 channel: sum = 0.0193553, formula = 0.0193553
gap window: -970898.0 eV to -13923.857 eV
balanced: kappa=+1 levels in gap window = 0
balanced: their closure weight = 0.00e+00
balanced: lowest positive kappa=+1 level = -5594.039 eV
plain: kappa=+1 levels in gap window = 1
plain: their closure weight = 7.07e-21
plain: lowest positive kappa=+1 level = -22253.676 eV
positive-energy share, balanced = 0.0253488
positive-energy share, plain = 0.0253488
negative-energy share, balanced = 0.9746512
p1/2: positive part = 0.0071324, 2p level alone = 0.0021689
p3/2: positive part = 0.0182164, 2p level alone = 0.0043890
W/c^4: direct = 0.03948618, formula = 0.03948618
Z, zeta^2, S_plus, S_plus/(zeta^2/3), upper bound (pure numbers)
  5 0.0013313 0.00044222 0.996518 0.00044650
 10 0.0053251 0.00175320 0.987696 0.00181922
 20 0.0213005 0.00682060 0.960623 0.00782953
 40 0.0852022 0.02534879 0.892540 0.04172930
```
